Collinear quantisation of Li⁺: the ¹Sᵉ intrashell series

Result. Quantising the asymmetric-stretch orbit of the arrangement e–Z–e gives

E = −s²/ν²,  ν = m + α/4 + 2(k + ½)w,  m, k = 0, 1, 2, …

The orbit is unstable within the collinear motion, and the full pole is

E_pole = −s²/[ν − iλ/(4π)]².

The double Rydberg formula follows when λ/(4π) is set to zero in the bracket.

1. Orbit and conventions

I use atomic units, with energies in hartree, and an infinitely heavy nucleus of charge Z:

H = (p₁² + p₂²)/2 − Z/r₁ − Z/r₂ + 1/r₁₂,  E < 0.

The orbit starts with electron 2 at the nucleus and electron 1 at rest at its outermost point, on the other side from where electron 2 emerges. It arrives at the same configuration with the labels exchanged. I call this passage the half orbit. The exchange P₁₂ closes it, and P₁₂ = +1 on singlet spatial functions. From here on S = ∫Σp·dr, the duration T and all stability data belong to the half orbit followed by the exchange. I write S = 2πs at E = −1.

For total angular momentum L = 0 the wave function depends on r₁, r₂ and the angle θ between the electrons. The angular part of the kinetic energy is

−½(1/r₁² + 1/r₂²)(1/sin θ) ∂θ sin θ ∂θ.

Near θ = π, with ρ = π − θ, the operator (1/sin θ)∂θ sin θ ∂θ becomes (1/ρ)∂ρ ρ∂ρ. That is the radial Laplacian of a plane. The two bending directions therefore form an isotropic planar oscillator, and L = 0 selects its states of zero angular momentum.

The linearised return map has two blocks.

- Bending: eigenvalues exp(±2πiw) in each of the two directions. Near the nucleus I use Kepler elements (angular momentum and major-axis direction), which stay regular through the collision. The exchange reverses both members of the bending pair. I count this as half a turn, so w = ½ + δ, where 2πδ is the phase advance of the bending oscillator.
- Collinear: eigenvalues −exp(±λ), λ > 0. The minus sign comes from the exchange, which reverses a displacement of the relative radial phase.

The angle πα/2 is the remaining phase loss at turning points and collisions. It also compensates the half turn placed in w. Section 5 fixes α.

2. Route A: sum over repetitions

Step 1, scaling. Put ε = −E and

r = r′/ε,  p = √ε p′,  t = t′/ε^(3/2).

Kinetic and potential energy both acquire the factor ε, so an orbit at energy E maps to one at E = −1. The action acquires the factor (1/ε)√ε = 1/√ε:

S(E) = 2πs/√(−E).

The law holds for each periodic orbit with its own s. The return maps at two energies differ by a constant change of scale in positions and momenta, so w and λ do not depend on E.

Step 2, trace. Gutzwiller's formula, reduced to the singlet L = 0 space, gives for this isolated orbit and its repetitions r

g(E) = −iT Σ_{r≥1} exp[ir(S − πα/2)] A_r B_r,

where g is the contribution to Σ 1/(E − E_n), A_r is the collinear factor and B_r the bending factor.

Step 3, collinear factor. With Λ = −exp(λ),

A_r = |(Λ^r − 1)(Λ^(−r) − 1)|^(−1/2) = exp(−rλ/2)/[1 − (−1)^r exp(−rλ)]
  = Σ_{j≥0} (−1)^(rj) exp[−rλ(j + ½)].

Step 4, bending factor. Take a planar isotropic oscillator, let it evolve through an imaginary angle of size b, and rotate it by φ. With the circular quantum numbers n₊ and n₋ the trace is

Σ exp[−b(n₊ + n₋ + 1) + iφ(n₊ − n₋)] = 1/[2(cosh b − cos φ)].

Averaging over φ keeps n₊ = n₋ = k:

(1/2π)∫₀^{2π} dφ /[2(cosh b − cos φ)] = 1/(2 sinh b) = Σ_{k≥0} exp[−b(2k + 1)].

Continuing to b = 2πirw, with an infinitesimal positive real part for convergence, I get

B_r = Σ_{k≥0} exp[−2πirw(2k + 1)].

Two equal zero-point contributions w/2 and an even number 2k of bending quanta make up the term 2(k + ½)w.

Step 5, poles. The product A_r B_r turns the sum over r into geometric series:

g(E) = −iT Σ_{j,k} X_jk/(1 − X_jk),
X_jk = (−1)^j exp{i[S − πα/2 − 2πw(2k + 1)] − λ(j + ½)}.

A pole lies where X_jk = 1. Near it 1 − X ≈ −iT(E − E₀), because dS/dE = T. Each pole thus enters g as 1/(E − E₀), the weight of one state. For j = 0 the condition reads

S = 2π[m + α/4 + (2k + 1)w] − iλ/2 = 2π[ν − iλ/(4π)].

Inserting S = 2πs/√(−E) and squaring gives E_pole. Setting λ/(4π) to zero gives E = −s²/ν².

3. Route B: a wave that closes on itself

This route uses neither a trace nor the dilation of step 1. I build a wave along the orbit and require that it return to itself.

Step 1, action from the virial theorem. Let K = Σp²/2 be the kinetic and V the potential energy. Since V is homogeneous of degree −1,

d(Σr·p)/dt = Σp² + V.

At each end of the half orbit one electron is at rest. The other is at the nucleus, where p grows as r^(−1/2) and rp tends to zero. The boundary terms vanish, so the time averages obey 2⟨K⟩ + ⟨V⟩ = 0. With ⟨K⟩ + ⟨V⟩ = E this gives ⟨K⟩ = −E, and

S = ∫Σp² dt = −2ET.

The end terms in dS/dE vanish for the same reason, so dS/dE = T. Together,

dS/dE = S/(−2E),  hence S = 2πs/√(−E),

with 2πs as the constant of integration.

The numbers w and λ are dimensionless classical quantities. They can depend on Z, the electron mass, the Coulomb constant e²/(4πε₀) and E. The last three have independent dimensions and form no dimensionless combination. So w and λ depend on Z alone.

Step 2, transverse equation. Close to the orbit I write

Ψ = v^(−1/2) exp(i∫Σp·dr) χ(t; transverse coordinates),

where v is the speed in configuration space and t is the time along the orbit. I take transverse distances of order √ħ. The leading order of HΨ = EΨ is the Hamilton–Jacobi equation on the orbit. The next order is

i ∂χ/∂t = hχ,

where h is the quadratic Hamiltonian of the linearised transverse motion. Reflection through the collinear axis leaves h unchanged, so its bending and collinear parts separate.

Step 3, bending. For a planar pair (ρ, p) the general isotropic form is

h = ½[G p² + F(ρ·p + p·ρ) + Kρ²],

where G, F and K now denote functions of t. Let (Q, P) be a complex solution of the classical equations

dQ/dt = GP + FQ,  dP/dt = −FP − KQ,  Im(Q*P) = 1.

Put χ₀ = f exp(iΓρ²/2) into the wave equation. The terms in ρ² and those without ρ give

dΓ/dt = −K − 2FΓ − GΓ²,  (df/dt)/f = −(GΓ + F).

Both are solved by Γ = P/Q and f = 1/Q. The zero-angular-momentum states built on this Gaussian are

χ_k = (1/Q)(Q*/Q)^k L_k(ρ²/|Q|²) exp(iPρ²/2Q),

with L_k the Laguerre polynomials. For constant coefficients Q turns as exp(iωt), with ω² = GK − F², and χ_k is an eigenstate of h with energy (2k + 1)ω.

I choose the solution that the return map multiplies by exp(2πiw). Then P/Q and |Q| return to their values, while the prefactor changes:

χ_k → exp[−2πiw(2k + 1)] χ_k.

Step 4, collinear instability. In coordinates along the expanding and contracting directions, with ξ the expanding one,

h = (κ/2)(ξp + pξ) = −iκ(ξ∂ξ + ½),  ∫κ dt = λ.

Outgoing waves are regular in ξ. The solutions are ξ^j exp[−(j + ½)∫κ dt], and the lowest, j = 0, is unaffected by the exchange ξ → −ξ. It returns multiplied by exp(−λ/2).

Step 5, closure. A singlet function keeps its sign under exchange. The total factor after the half orbit must be one:

exp{i[S − πα/2 − 2πw(2k + 1)] − λ/2} = exp(2πim).

So S/(2π) = ν − iλ/(4π). With the action law of step 1,

E_pole = −s²/[ν − iλ/(4π)]²,

and λ/(4π) → 0 in the bracket leaves E = −s²/[m + α/4 + 2(k + ½)w]².

4. What each route assumes

Both routes assume an infinitely heavy nucleus, non-relativistic Coulomb forces, L = 0, a singlet, and linear motion about one orbit whose bending is stable and whose collinear motion is unstable.

Route A also assumes:
- Gutzwiller's stationary-phase evaluation, with the orbit isolated and no bending resonance at any repetition used (2rw not an integer);
- that the contribution of this orbit can be continued to complex energy and its poles read as levels, without the other orbits.

Route B also assumes:
- a wave confined to transverse distances of order √ħ in the bending directions;
- an outgoing condition in the unstable direction;
- a regular continuation of the wave through each nuclear collision, with the phase loss collected in α.

Route A obtains the action law from a map between orbits. Route B obtains it from the virial theorem on one family of orbits.

5. Constants for Li⁺ to leading order in 1/Z

The orbit data follow from first-order averaging over independent Kepler motions. I work at E = −1. Each electron then has energy −½, semi-major axis a = Z, principal action I = Z and full period 2πZ. The half orbit takes πZ and has action 2πZ, so s = Z without repulsion.

Radial motion. Let u be the eccentric anomaly of electron 1 and v that of electron 2, measured backwards in time. The mean anomalies differ by π, which means

(u − sin u) + (v − sin v) = π.

With u = π/2 + y + τ and v = π/2 + y − τ this becomes y = cos τ cos y. Define

η = 1 + sin y cos τ,  q = (1 − cos u)(1 − cos v).

Then r₁ + r₂ = aD with D = 2η, and the mean anomaly M of electron 1 satisfies dM = (q/η)dτ. Time averages ⟨…⟩ are therefore (1/π)∫(q/η)(…)dτ from −π/2 to π/2.

Action. At fixed energy a perturbation V₁ changes the action by −∫V₁dt. With V₁ = 1/(r₁ + r₂) and g₀ = ⟨1/D⟩ = 0.338,

s = Z − g₀/2.

Bending. For L = 0 the motion is planar and the electrons carry angular momenta l and −l. Let χ now be the angle by which their major axes depart from opposition, conjugate to l up to sign, and put b = l/I. The cross term bχ averages to zero by time reversal.

For b = 0, r₁₂² = a²[D² − 2q(1 − cos χ)], so a/r₁₂ gains χ²q/(2D³).

For χ = 0 the separation has components a(2e − cos u − cos v) and ab(sin u + sin v), with eccentricity e = 1 − b²/2. At fixed time the anomaly u shifts by −b² sin u/[2(1 − cos u)], and v likewise. Collecting terms, and using sin u + sin v = 2 cos y cos τ = 2y, I find

a⟨1/r₁₂⟩ = g₀ + Bb² + Cχ²,
B = ⟨(6 − D)/(2D²) − 2y²/D³⟩ = 0.151,
C = ⟨q/(2D³)⟩ = 0.0357.

Both coefficients are positive, so the bending is stable. With a = I = Z its frequency is Ω = 2√(BC)/Z². Over the time πZ this gives δ = ΩZ/2, so

w = ½ + √(BC)/Z.

Instability. Put I₁ = I + J, I₂ = I − J and let φ be the difference of mean anomalies. To second order in J and φ − π,

H = constant − 3Z²J²/I⁴ + g₂(φ − π)²/(2a).

Here g₂ is the second derivative of the averaged 1/D with respect to φ. Integration by parts over the cycle gives

g₂ = ⟨2 sin u sin v/(qD³)⟩ = 0.0104.

It is positive while the coefficient of J² is negative. The displacement grows at the rate √(6g₂/Z³), and over the half orbit

λ = π√(6g₂/Z).

The index. As Z grows at fixed m and k, s/Z → 1, w → ½ and λ → 0. Two electrons in one hydrogenic shell N have energy −Z²/N². Matching requires α/4 + k + ½ to be an integer. Hence α = 2, up to multiples of 4 that relabel m, and

N = m + k + 1.

I take α constant from large Z down to Z = 3. Each shell then holds k = 0, …, N − 1. That is N states, as many as the singlet S configurations (Nl)² with l = 0, …, N − 1.

Check of the combination. Expanding E = −s²/ν² to first order in the repulsion gives

E ≈ −Z²/N² + Zg₀/N² + 2(2k + 1)Z√(BC)/N³.

The second term is the mean repulsion for a = N²/Z. The third is (2k + 1) times the bending frequency 2√(BC)Z/N³ at I = N. Direct quantisation of the averaged motion gives the same two terms.

6. The Li⁺ series

For Z = 3 the leading-order constants are

s = 2.831,  w = 0.5244,  λ = 0.453.

With α = 2, ν = m + ½ + (2k + 1)w. Writing c = λ/(4π) and Im E_pole = −Γ/2, the width assigned by this single orbit is

Γ = 4s²νc/(ν² + c²)².

N   m   k   E (hartree)   E (eV)   Γ (hartree)
2   1   0   −1.955   −53.21   0.139
2   0   1   −1.864   −50.73   0.130
3   2   0   −0.8761   −23.84   0.0418
3   1   1   −0.8484   −23.09   0.0398
4   3   0   −0.4948   −13.46   0.0177

Energies are measured from the state with both electrons removed and at rest. Within a shell, raising k by one and lowering m by one changes ν by 2w − 1 = 2√(BC)/Z, which is positive, so bending excitation raises the energy. At fixed k, E → 0 as m → ∞: the series converges to the threshold for removing both electrons.